\section*{Frozen-phonon multislice: separating coherent elastic from thermal diffuse intensity}

\section{Eight per cent of the beam}

A 200~kV plane wave of intensity 1 crosses 6.78~nm of GaAs along [001] at 300~K. If the atomic potentials are first averaged over the thermal motion and the wave is then propagated, the Bragg beams leave with total intensity 0.9999. If the wave is propagated through displaced atoms and the exit waves are then averaged, the squared mean wave holds 0.919. The two calculations share crystal, grid and thickness and differ in the order of averaging. The missing 8\% is almost all thermal diffuse scattering; it grows to nearly 10\% when the grid admits larger angles. This section shows how to extract it, and with what error.

\section{What the average separates}

Let $u$ denote all atomic displacements and $\Psi(\mathbf k;u)$ the exit amplitude at transverse spatial frequency $\mathbf k$ (cycles per length; $\mathbf q=2\pi\mathbf k$). The fast electron is assumed to cross before the atoms move, and phonon energies are neglected against the beam energy. Then $\Psi$ acts on the crystal state as a function of position operators. Starting from crystal state $i$ and accepting every final state $f$,
\begin{equation}
\sum_f|\langle f|\Psi|i\rangle|^2=\sum_f\langle i|\Psi^*|f\rangle\langle f|\Psi|i\rangle=\langle i|\,|\Psi|^2|i\rangle ,
\end{equation}
because the final states are complete. Weighting by the thermal probabilities $p_i$ gives $I_{\rm tot}=\langle|\Psi|^2\rangle$, an average over the thermal position density. With $\Psi=\langle\Psi\rangle+\delta$ and $\langle\delta\rangle=0$ the cross terms vanish:
\begin{equation}
I_{\rm tot}=\underbrace{|\langle\Psi\rangle|^2}_{I_{\rm coh}}+\underbrace{\langle|\delta|^2\rangle}_{I_{\rm TDS}},\qquad
I_{\rm TDS}=\langle|\Psi|^2\rangle-|\langle\Psi\rangle|^2 .\label{split}
\end{equation}

``Elastic'' here means coherent with the averaged crystal. The intensity that leaves the crystal in its initial state is $\sum_ip_i|\langle i|\Psi|i\rangle|^2$. It exceeds $I_{\rm coh}=|\sum_ip_i\langle i|\Psi|i\rangle|^2$ by the variance of the diagonal elements over $i$, and (\ref{split}) counts that excess as diffuse.

\subsection{Displacements of an Einstein atom}

Each Cartesian displacement is $u=u_0(a+a^\dagger)$ with $u_0^2=\hbar/2m\omega$. Since $[a,a^\dagger]=1$,
\[
e^{iqu}=e^{-q^2u_0^2/2}\,e^{iqu_0a^\dagger}e^{iqu_0a}.
\]
In the thermal average only equal powers of $a^\dagger$ and $a$ survive. The level probabilities are $(1-x)x^j$ with $x=e^{-\hbar\omega/k_BT}$, so that $\langle a^{\dagger m}a^m\rangle=m!\,n^m$, with $n=x/(1-x)$ the mean occupation. Hence
\begin{equation}
\langle e^{iqu}\rangle=e^{-q^2u_0^2/2}\sum_m\frac{(-q^2u_0^2)^m}{(m!)^2}m!\,n^m=e^{-q^2\langle u^2\rangle/2},\label{dw}
\end{equation}
with $\langle u^2\rangle=u_0^2(2n+1)$. This is the characteristic function of a Gaussian, so displacements may be drawn from a normal distribution that includes zero-point motion. An Einstein quantum of 14~meV at 300~K gives $n=1.391$ and rms displacements per axis of 9.00~pm for Ga and 8.68~pm for As.

\section{The slice step}

For total relativistic energy $W$ and electrostatic potential $\phi$, $p^2c^2=(W+e\phi)^2-m^2c^4$. To first order in $\phi$ the squared wavenumber becomes $K^2+2K\sigma\phi$, where
\begin{equation}
K=\frac{2\pi}{\lambda},\qquad \sigma=\frac{We}{\hbar^2c^2K}=\frac{e}{\hbar v_e},
\end{equation}
since the speed is $v_e=\hbar Kc^2/W$. Insert $e^{iKz}\psi$ into the wave equation and drop $\partial_z^2\psi$, which is small for forward scattering:
\begin{equation}
\partial_z\psi=\frac{i}{2K}\nabla_\perp^2\psi+i\sigma\phi\psi .
\end{equation}
In Fourier space $\nabla_\perp^2\to-4\pi^2k^2$, so free flight over $\Delta z$ multiplies by $P(k)=e^{-i\pi\lambda k^2\Delta z}$. Splitting flight from interaction, with the potential of each atomic layer projected onto its slice, gives
\begin{equation}
\psi_{s+1}=\mathcal P[t_s\psi_s],\qquad t_s=e^{i\sigma v_s},\qquad v_s=\int\phi\,dz .\label{step}
\end{equation}
Here $\sigma=7.288$~mrad/(V\,nm), $\lambda=2.508$~pm and $\Delta z=0.141$~nm, a quarter of the lattice constant.

The atomic potential follows from Poisson's equation in atomic units, $q^2\phi(q)=4\pi[Z-f(q)]$, with $f$ the Fourier transform of the electron density. Its section at $q_z=0$ is the transform of $v$. The densities come from spherically averaged, nonrelativistic Hartree--Fock atoms in the def2-SVP basis. Bonding, electron correlation and relativistic core contraction are left out. Using the larger def2-TZVP basis changes the total coherent intensity by less than $10^{-4}$ and the 220 beam by 0.2\%.

A product of two grid functions has up to twice their bandwidth. Therefore $t$ and $\psi$ are cut at two thirds of the largest grid frequency, so that the product $t\psi$ cannot fold back into the retained disc. Here $v$ is cut at the same frequency, which this argument does not require; the last section shows what that costs. On $128\times128$ points over 1.13~nm (two by two cells) the cut is 37.8~nm$^{-1}$, or 94.7~mrad.

\section{The mean wave without sampling}

The wave $\psi_s$ depends on displacements in earlier slices, and $t_s$ on those in slice $s$. In the Einstein model these are independent, and $\mathcal P$ and the band limit are linear, so
\begin{equation}
\langle\psi_{s+1}\rangle=\mathcal P[\langle t_s\psi_s\rangle]=\mathcal P[\langle t_s\rangle\langle\psi_s\rangle].\label{mean}
\end{equation}
Within a layer $t_s$ is a product over independent atoms, and its mean is the product of the single-atom means
\begin{equation}
\langle t_{\rm at}\rangle(\mathbf r)=\int g(\mathbf u)\,e^{i\sigma v_{\rm at}(\mathbf r-\mathbf u)}d^2u ,
\end{equation}
where $g$ is the Gaussian density. This is a convolution: by (\ref{dw}), each Fourier component of $e^{i\sigma v_{\rm at}}$ is multiplied by $e^{-q^2\langle u^2\rangle/2}$. For Ga, direct quadrature over displacements agrees with this rule to $5\times10^{-5}$, on a function of modulus near 1.

Now expand the logarithm in cumulants $\kappa_j$ of the fluctuating phase $\sigma v$ at a fixed point:
\begin{equation}
\ln\langle e^{i\sigma v}\rangle=i\kappa_1-\frac{\kappa_2}{2}-\frac{i\kappa_3}{6}+\frac{\kappa_4}{24}+\dots
\end{equation}
The real part gives
\begin{equation}
\ln|\langle t\rangle|=-\tfrac12\sigma^2\,{\rm Var}(v)+O(\sigma^4).\label{abs}
\end{equation}
The phase variance acts as absorption. Averaging the potential first keeps $\kappa_1$ alone; its transmission has modulus 1, which explains the 0.9999. At the strongest point of a Ga atom, with the potential cut at 94.7~mrad, $\ln|\langle t\rangle|=-0.0272$, against $-0.0270$ from (\ref{abs}). The peak value depends on the cut: doubling the cut gives $-0.045$, and doubling it again $-0.050$. When the phase was reduced to 0.2 and then to 0.1 of its actual value, the largest remainder fell by a factor 16.0, as a fourth-order term must.

Before band limiting, a slice removes $A^{-1}\int(1-|\langle t\rangle|^2)|\langle\psi\rangle|^2d^2r$ from the coherent intensity, where $A$ is the supercell area and the incident wave has modulus 1. The loss therefore depends on how much of the wave sits on the atoms. The first half of the crystal removes 0.025 and the second half 0.056. The same absorbing layers repeat throughout, so the coherent wave must overlap the atomic columns more strongly in the second half. One exponential in thickness would not describe this.

\section{Sampling and its errors}

The algorithm is as follows.
\begin{enumerate}
\item Draw independent Gaussian displacements for every atom in every slice.
\item Form $v_s$ by Fourier phase factors, so that atoms need not sit on grid points, and apply (\ref{step}) through the crystal.
\item Store the complex exit amplitudes $\Psi_a(\mathbf k)$, $a=1,\dots,N$.
\item Form $\bar\Psi=N^{-1}\sum_a\Psi_a$ and $M=N^{-1}\sum_a|\Psi_a|^2$, and correct the bias derived next.
\end{enumerate}

\subsection{Bias}

Write $\Psi_a=\langle\Psi\rangle+\delta_a$ with independent $\delta_a$. The expectation of the squared sample mean is
\begin{equation}
E|\bar\Psi|^2=|\langle\Psi\rangle|^2+\frac1{N^2}\sum_{a,b}E(\delta_a^*\delta_b)=I_{\rm coh}+\frac{I_{\rm TDS}}N ,
\end{equation}
because the $N$ terms with $a=b$ alone survive. Since $E(M)=I_{\rm coh}+I_{\rm TDS}$, subtraction gives $E(M-|\bar\Psi|^2)=(1-1/N)I_{\rm TDS}$. The unbiased estimates are
\begin{equation}
D=\frac N{N-1}\left(M-|\bar\Psi|^2\right),\qquad C=|\bar\Psi|^2-\frac DN .\label{unb}
\end{equation}

For $N=32$ the raw squared-mean sum is 0.92105 and the diffuse sum is 0.07946. The correction is $0.07946/32=0.00248$, which leaves 0.91857; the deterministic wave (\ref{mean}) gives 0.91873. This bias is small in the sum but not at high angle. Between 50 and 94.7~mrad the coherent intensity is 0.00115 and the diffuse intensity 0.0298. The expected bias is $0.0298/32=0.00093$, or 81\% of the quantity sought. Holding the uncorrected bias below 5\% there would need $N>0.0298/(0.05\times0.00115)\approx520$.

At supercell frequencies between the reciprocal-lattice points of the cell, the mean wave vanishes by translation symmetry, and a raw squared mean found there is pure bias. Its sum times $N$, divided by the diffuse sum over the same points, was 0.94; the expected value is 1.

\subsection{Random error}

Bias correction does not remove noise. With $\bar\delta=N^{-1}\sum_a\delta_a$, a strong beam has
\begin{equation}
|\bar\Psi|^2-I_{\rm coh}\approx2\,{\rm Re}(\langle\Psi\rangle^*\bar\delta),\qquad
{\rm s.e.}\le2\sqrt{I_{\rm coh}I_{\rm TDS}/N},\label{noise}
\end{equation}
with equality when $\delta$ fluctuates in phase with $\langle\Psi\rangle$. For the 220 beam, $I_{\rm coh}=0.0887$ and $D=3.9\times10^{-5}$ give a bias of $1.2\times10^{-6}$ but a standard error of up to $6.6\times10^{-4}$. The sampled value, 0.0878, lies $8.6\times10^{-4}$ below the deterministic one, or 1.3 times that largest standard error. For a single Bragg beam of an Einstein crystal, (\ref{mean}) is thus the better tool; sampling is the practical route to the diffuse pattern on a grid of this size.

For sums over $\mathbf k$, let $G_{ab}={\rm Re}\sum_{\mathbf k}\Psi_a^*\Psi_b$. Each off-diagonal element has expectation $\sum_{\mathbf k}I_{\rm coh}$, so their average is the unbiased coherent sum $S$. Leaving out one snapshot at a time gives values $S_{(a)}$ with mean $\bar S$, and the jackknife error
\begin{equation}
{\rm s.e.}(S)=\Big[\frac{N-1}N\sum_a(S_{(a)}-\bar S)^2\Big]^{1/2}.
\end{equation}
For a plain average $S_{(a)}-\bar S=(\bar x-x_a)/(N-1)$, and this reduces to the usual standard error; for $S$ it holds to leading order in $1/N$. The results are $0.9186\pm0.0005$ coherent and $0.0795\pm0.0005$ diffuse.

\subsection{An exact second moment}

The full diffuse pattern can be checked on a small grid. Define $\rho(\mathbf r,\mathbf r')=\langle\psi(\mathbf r)\psi^*(\mathbf r')\rangle$. The independence used in (\ref{mean}) gives
\begin{equation}
\rho_{s+1}=\mathcal P\big[\langle t_s(\mathbf r)t_s^*(\mathbf r')\rangle\,\rho_s\big]\mathcal P^\dagger ,
\end{equation}
and the diagonal of $\rho$ in Fourier space is $I_{\rm tot}(\mathbf k)$. The cost grows as the square of the number of grid points in storage, so this serves as a reference rather than a production method. For one cell on $20\times20$ points, 16 layers and doubled displacements, the exact diffuse sum is 0.01028; 600 snapshots gave 0.01023. The absolute errors summed over the diffuse pattern were 2.7\% of its total. In the same samples, the uncorrected variance from groups of four was 0.744 of the exact value, against $1-1/4=0.75$.

\section{The weak-scattering limit}

For one thin layer of identical atoms, $t\approx1+i\sigma v$. With supercell area $A$, the scattered amplitude at $\mathbf q\ne0$ is, apart from the phase of $P$,
\begin{equation}
\Psi=\frac{i\sigma\phi(q)}A\sum_je^{-i\mathbf q\cdot(\mathbf R_j+\mathbf u_j)} .
\end{equation}
Independent atoms contribute additive variances. Each exponential has mean square 1 and squared mean $e^{-q^2\langle u^2\rangle}$, whence
\begin{equation}
I_{\rm TDS}=N_{\rm at}\frac{\sigma^2|\phi(q)|^2}{A^2}\left(1-e^{-q^2\langle u^2\rangle}\right).\label{weak}
\end{equation}
With the potential scaled to 0.01 of its value, the exact second moment agrees with (\ref{weak}) to about $10^{-6}$ of the largest diffuse value. At small $q$ the bracket tends to $q^2\langle u^2\rangle$: a nearly uniform phase cannot reveal a displacement. At large $q$ it tends to 1, and the atoms scatter independently with $\phi\to4\pi Z/q^2$, hence intensity proportional to $Z^2/q^4$.

The GaAs example shows the same trend under multiple scattering. Below 20~mrad the coherent and diffuse intensities are 0.888 and 0.010; from 20 to 50~mrad, 0.030 and 0.040; above 50~mrad, 0.0012 and 0.030.

\subsection{Diffuse scattering without energy loss}

In this limit the zero-loss share has a closed form. For one oscillator the operators $u(0)$ and $u(t)$ are linear in $a,a^\dagger$, and the reasoning behind (\ref{dw}) gives
\[
\langle e^{-iqu(0)}e^{iqu(t)}\rangle=e^{-q^2\langle u^2\rangle+q^2\langle u(0)u(t)\rangle},
\]
with $\langle u(0)u(t)\rangle=u_0^2[(n+1)e^{i\omega t}+ne^{-i\omega t}]$. The time-independent part collects transitions that return to the initial level. Expanding both exponentials and keeping equal powers yields
\begin{equation}
w_0=e^{-q^2\langle u^2\rangle}I_0\!\left(2q^2u_0^2\sqrt{n(n+1)}\right),
\end{equation}
where $I_0(y)=\sum_m(y/2)^{2m}/(m!)^2$. For Ga at 50~mrad, $q=125$~nm$^{-1}$, so $q^2\langle u^2\rangle=1.27$ and $e^{-1.27}=0.281$. The argument of $I_0$ is 1.23, so $w_0=0.281\times1.41=0.396$. The zero-loss share of the diffuse part is $(0.396-0.281)/(1-0.281)=0.16$. Within this model, even a perfect energy filter would pass that share. It rests on the single sharp frequency of the Einstein oscillator: with a continuous phonon spectrum the diffuse part has no exact zero-loss line, and what passes depends on the width of the filter.

\section{Which error dominates}

The sampling error of the diffuse sum is 0.6\% of its value. The band limit matters far more. Doubling it lowers the deterministic coherent sum from 0.919 to 0.905, and doubling it again gives 0.903. Yet the total intensity on the original grid was 0.998, which looks converged. The reason is that truncating $v$ leaves it real and $|e^{i\sigma v}|=1$: scattering to angles beyond the cut is mostly not generated, rather than generated and lost. Doubling the cut of $v$ alone, with $t$ and $\psi$ cut as before, lowers the total to 0.980: the scattering now appears and is removed. With $v$ cut at four times the original frequency, and $t$ and $\psi$ still cut as before, the coherent sum is already 0.903. A conserved norm is therefore no proof of angular convergence. For a single thin layer, equation (\ref{weak}) puts about 16\% of the Ga diffuse intensity beyond the original cut. In the full crystal, doubling the cut of $v$ alone leaves a diffuse intensity of about $0.980-0.905=0.075$ inside the original disc. The diffuse sum of 0.0795 thus falls by about 6\%, ten times its sampling error. The intensities by angle shift as well: the coherent part below 20~mrad falls from 0.888 to 0.874, and that between 50 and 94.7~mrad changes by up to 9\%. The 220 beam falls from 0.0887 to 0.0843 at four times the original cut.

The lattice constant, 0.565~nm, and the 14~meV quantum are rough typical values for GaAs at room temperature. At the original cut, changing the quantum by 1~meV changes the loss from the coherent wave by about 4\%, but the coherent intensity between 50 and 94.7~mrad by about 30\%. With $v$ cut at four times that frequency, the loss changes by only about 2.4\%. Atoms in a real crystal do not move independently, as the Einstein model assumes. In a classical Debye model the mean square amplitude of a mode of angular wavenumber $Q$ goes as $1/Q^2$; averaging $\sin(QR)/(QR)$ over modes up to $Q_D$ gives a displacement correlation ${\rm Si}(Q_DR)/(Q_DR)$, with Si the sine integral. For column neighbours, $R=0.565$~nm, this is 0.20. Imposing it between successive atoms of each column, with rms displacements, thickness and grid fixed, raised the diffuse sum to $0.0881\pm0.0008$, an increase of roughly 10\%. The correlation in such a chain falls to 0.04 at $2R$, where the Debye expression gives 0.10, so this is an estimate of size only. Correlations between bonded neighbours in different columns were not included. A free-electron estimate of the plasmon mean free path, 180~nm, implies that 3.7\% of the electrons also lose energy to plasmons. At the band limit, rms longitudinal displacements alter the phase by 0.10~rad and the Fresnel form of $P$ by 0.17~rad over the full thickness, so fine detail near 95~mrad is less secure than the sums. The frozen-atom assumption is safe: the transit takes $10^{-4}$ of a vibration period. The program also prints the intensities of the 000, 200 and 400 beams.

\section*{Computed values}
\begin{verbatim}
lattice constant 0.565 nm, slice 0.14125 nm, thickness 6.78 nm
beam 200 kV, temperature 300 K, Einstein quantum 14 meV
wavelength 2.5079 pm, sigma 7.2884 mrad/(V nm)
mean phonon occupation 1.391
rms displacement per axis: Ga 9.00 pm, As 8.68 pm
supercell 1.13 nm, grid 128 x 128, snapshots 32
band limit 37.76 1/nm = 94.7 mrad
Ga peak phase, atom at rest 0.910 rad
Ga strongest ln|<t>| -0.0272, second-order value -0.0270
-- tests --
small crystal: exact diffuse sum 0.01028, sampled 0.01023
small crystal: summed |error| of diffuse pattern / diffuse sum 0.0270
small crystal: summed |error| of coherent pattern 0.0004
raw variance of 4 snapshots / exact diffuse 0.7440
weak layer: largest error / largest diffuse value 1.33e-06
blur against displacement quadrature: largest error 4.67e-05
cumulant remainder ratio on halving the phase 16.005
N * sum|sample mean - deterministic wave|^2 / diffuse sum 0.984
off-Bragg N * raw squared mean / diffuse 0.942
-- separated intensities (incident = 1) --
total inside band limit 0.99803
raw squared-mean sum 0.92105
coherent sum, unbiased 0.91857 +- 0.00048
coherent sum, deterministic 0.91873
diffuse sum, unbiased 0.07946 +- 0.00049
coherent sum at half thickness, deterministic 0.97476
smeared potential without absorption: sum 0.99988
beam: raw, unbiased, deterministic, smeared-only, diffuse at same k
 000: 0.416059 0.416059 0.416209 0.405397 0.000014
 200: 0.000667 0.000665 0.000685 0.000941 0.000048
 220: 0.087848 0.087846 0.088710 0.104154 0.000039
 400: 0.027053 0.027052 0.027686 0.033059 0.000044
angle band (mrad): coherent deterministic, diffuse sampled
 0-20.0: 0.887930 0.009866
 20-50.0: 0.029653 0.039756
 50-94.7: 0.001151 0.029835
-- numerical and neglected effects --
band limit doubled: coherent sum 0.90503, 000 beam 0.42438
Ga one-scattering diffuse share beyond band limit 0.1552
Debye correlation of column neighbours 0.199
diffuse sum with that column correlation 0.08807 +- 0.00078
plasmon energy 15.64 eV, estimated mean free path 180 nm
plasmon-loss probability 0.0369
zero-loss share of Ga diffuse scattering at 50 mrad 0.1608
phase from rms longitudinal displacement at band limit 0.101 rad
Fresnel phase error at band limit, full thickness 0.171 rad
transit time / vibration period 1.10e-04
\end{verbatim}
